# Potential and Kinetic Energy of a 30 keV Triply Charged Boron Ion: a program that tests the result

```python
# Result under test: a ground-state B3+ ion carries W = I1 + I2 + I3, about 71 eV,
# which is about 0.24 percent of a kinetic energy K = 30 keV.
# I_j: energy to remove the j-th electron; E_q: total energy at charge q*e.
# U: accelerating voltage; M: ion mass; phi: electron binding energy in a solid.
# Main level: all-electron CCSD(T) in an uncontracted 12s6p3d Gaussian basis.
# A larger basis is treated only by MP2, to keep the calculation short.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from pyscf import ao2mo, cc, dft, fci, gto, mp, scf

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
NUCLEAR_CHARGE = 5


def shell(l, count, smallest, ratio):
    return [[l, [smallest * ratio**k, 1.0]] for k in range(count)]


basis_sp = shell(0, 12, 0.05, 2.75) + shell(1, 6, 0.06, 2.9)
basis_main = basis_sp + shell(2, 3, 0.2, 3.8)
basis_large = (shell(0, 14, 0.03, 2.6) + shell(1, 8, 0.025, 2.7)
               + shell(2, 4, 0.15, 3.2) + shell(3, 1, 0.45, 1.0))


def hartree_fock(charge, basis, relativistic=False, start=None):
    mol = gto.M(atom="B 0 0 0", charge=charge, spin=(5 - charge) % 2,
                basis={"B": basis}, verbose=0)
    mf = scf.UHF(mol) if mol.spin else scf.RHF(mol)
    if relativistic:
        mf = mf.sfx2c1e()
    mf.conv_tol = 1e-9
    mf.max_cycle = 60
    mf.kernel(dm0=start)
    if not mf.converged:
        mf = mf.newton()
        mf.kernel()
    assert mf.converged
    return mf


def coupled_cluster(mf):
    solver = cc.CCSD(mf)
    solver.conv_tol = 1e-7
    solver.max_cycle = 60
    solver.kernel()
    assert solver.converged
    triples = solver.ccsd_t() if mf.mol.nelectron > 2 else 0.0
    return solver.e_tot + triples


def second_order(mf):
    return mf.e_tot + mp.MP2(mf).kernel()[0]


def pbe0_on_hf_density(mf):
    functional = dft.UKS(mf.mol) if mf.mol.spin else dft.RKS(mf.mol)
    functional.xc = "pbe0"
    return functional.energy_tot(dm=np.asarray(mf.make_rdm1()))


def orbital_integrals(mf):
    orbitals = np.asarray(mf.mo_coeff)
    if orbitals.ndim == 3:
        orbitals = orbitals[0]
    one_body = orbitals.T @ mf.get_hcore() @ orbitals
    two_body = ao2mo.kernel(mf.mol, orbitals)
    return one_body, two_body, orbitals.shape[1]


def full_ci(mf):
    one_body, two_body, size = orbital_integrals(mf)
    solver = fci.direct_spin1.FCI()
    solver.conv_tol = 1e-8
    solver.max_cycle = 60
    energy, _ = solver.kernel(one_body, two_body, size, mf.mol.nelec)
    return float(energy)


# Successive ionization energies at the main level
fields = [hartree_fock(q, basis_main) for q in range(4)]
energies = np.array([coupled_cluster(mf) for mf in fields])
ionization = np.diff(energies) * HARTREE_EV
W = ionization.sum()
W_hf = (fields[3].e_tot - fields[0].e_tot) * HARTREE_EV
assert abs(W - 71.0) < 0.5
assert ionization[0] < ionization[1] < ionization[2]

# Full CI checks the coupled-cluster treatment on the same small basis
small_fields = [hartree_fock(q, "6-311g") for q in range(4)]
small_cc = np.diff([coupled_cluster(mf) for mf in small_fields]) * HARTREE_EV
small_ci = np.diff([full_ci(mf) for mf in small_fields]) * HARTREE_EV
ci_error = np.max(np.abs(small_cc - small_ci))
assert ci_error < 0.05

# Density functional on Hartree-Fock densities: a different correlation treatment.
# The tolerance allows the usual few-tenths-eV error per removed electron.
W_dft = (pbe0_on_hf_density(fields[3])
         - pbe0_on_hf_density(fields[0])) * HARTREE_EV
assert abs(W_dft - W) < 1.5

# One-electron ion: basis energy against the exact Coulomb energy
core_hamiltonian = fields[3].get_hcore()
overlap = fields[3].get_ovlp()
one_electron = eigh(core_hamiltonian, overlap, eigvals_only=True)[0]
one_exact = -NUCLEAR_CHARGE**2 / 2
assert 0 <= one_electron - one_exact < 2e-3
fourth = (one_exact - energies[3]) * HARTREE_EV
assert fourth > 3 * ionization[2]

# Direct two-electron diagonalization: ground singlet and lowest triplet
pair_field = hartree_fock(3, basis_sp)
h, packed, n = orbital_integrals(pair_field)
repulsion = ao2mo.restore(1, packed, n)
unit = np.eye(n)
pair_h = (np.einsum("ik,jl->ijkl", h, unit)
          + np.einsum("ik,jl->ijkl", unit, h)
          + repulsion.transpose(0, 2, 1, 3))
singlet = np.linalg.eigvalsh(pair_h.reshape(n * n, n * n))[0]
first, second = np.triu_indices(n, 1)
a, b = first[:, None], second[:, None]
triplet_h = pair_h[a, b, first, second] - pair_h[a, b, second, first]
triplet = np.linalg.eigvalsh(triplet_h)[0]
assert abs(singlet - coupled_cluster(pair_field)) < 1e-5
excitation = (triplet - singlet) * HARTREE_EV
assert excitation > W

# Sizes of effects left out of the main atomic calculation
W_mp2_main = (second_order(fields[3]) - second_order(fields[0])) * HARTREE_EV
W_mp2_large = (second_order(hartree_fock(3, basis_large))
               - second_order(hartree_fock(0, basis_large))) * HARTREE_EV
basis_shift = W_mp2_large - W_mp2_main
relativistic = [hartree_fock(q, basis_main, True, fields[q].make_rdm1()).e_tot
                for q in (0, 3)]
relativistic_shift = (relativistic[1] - relativistic[0]) * HARTREE_EV - W_hf
ion_mass = 11 * const.atomic_mass
nuclear_motion = W * const.m_e / ion_mass
assert abs(basis_shift) < 0.5
assert abs(relativistic_shift) < 0.1

# Ion motion through a nonuniform accelerating field
charge_number = 3
K_eV = 30e3
voltage = K_eV / charge_number
gap = 0.01
speed = np.sqrt(2 * K_eV * const.e / ion_mass)


def motion(time, state):
    position, velocity = state
    field = voltage / gap * (0.5 + position / gap)
    return [velocity, charge_number * const.e * field / ion_mass]


def reaches_exit(time, state):
    return state[0] - gap


reaches_exit.terminal = True
reaches_exit.direction = 1
path = solve_ivp(motion, (0, 20 * gap / speed), [0.0, 0.0],
                 events=reaches_exit, rtol=1e-9, atol=[1e-13, 1e-4])
assert len(path.t_events[0]) == 1
exit_speed = path.y_events[0][0][1]
K_motion = 0.5 * ion_mass * exit_speed**2 / const.e
assert abs(K_motion / K_eV - 1) < 1e-6

# Image attraction to an ideal metal, with energy in eV and distance in nm
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
distance = 1.0
image_gain = charge_number**2 * coulomb / (4 * distance)
image_work = quad(lambda z: charge_number**2 * coulomb / (2 * z)**2,
                  distance, np.inf)[0]
assert abs(image_work / image_gain - 1) < 1e-8
phi = 5.0
surface_release = W - charge_number * phi
ratio = W / K_eV
assert abs(100 * ratio - 0.24) < 0.005

print("Main level: all-electron CCSD(T), uncontracted 12s6p3d basis")
for q, energy in enumerate(energies):
    print(f"Total energy at charge {q}: {energy:.5f} hartree")
for j, value in enumerate(ionization, 1):
    print(f"Ionization energy I{j}: {value:.2f} eV")
print(f"Sum W = I1 + I2 + I3: {W:.2f} eV")
print(f"Wrong estimate 3 I1: {3 * ionization[0]:.2f} eV")
print(f"Fourth ionization energy: {fourth:.1f} eV")
print(f"Hartree-Fock value of W: {W_hf:.2f} eV")
print(f"PBE0 value of W on Hartree-Fock densities: {W_dft:.2f} eV")
print(f"Largest CCSD(T) minus full-CI error in an I, 6-311G: {ci_error:.4f} eV")
print(f"One-electron basis error: {one_electron - one_exact:.6f} hartree")
print(f"MP2 change of W, 12s6p3d to 14s8p4d1f: {basis_shift:.3f} eV")
print(f"Scalar relativistic shift of W: {relativistic_shift:.4f} eV")
print(f"Nuclear-motion scale for W: {nuclear_motion:.4f} eV")
print(f"Kinetic energy K: {K_eV / 1e3:.1f} keV")
print(f"Accelerating voltage for charge 3: {voltage / 1e3:.1f} kV")
print(f"Kinetic energy from integrated motion: {K_motion / 1e3:.5f} keV")
print(f"Ion mass used: {ion_mass / const.atomic_mass:.0f} u")
print(f"Ion speed: {speed / 1e3:.1f} km/s")
print(f"Ratio W/K: {100 * ratio:.3f} percent")
print(f"Ratio K/W: {1 / ratio:.0f}")
print(f"Kinetic energy for 30 kV instead: {charge_number * 30:.0f} keV")
print(f"W/K for 30 kV instead: {100 * W / (charge_number * 30e3):.3f} percent")
print(f"Rough electron binding energy in the solid: {phi:.1f} eV")
print(f"Release with electrons from the solid: {surface_release:.1f} eV")
print(f"Image-energy distance: {distance:.1f} nm")
print(f"Image energy gain, ideal metal: {image_gain:.2f} eV")
print(f"Metastable triplet excitation (12s6p basis): {excitation:.1f} eV")
print(f"Potential energy of metastable ion: {W + excitation:.1f} eV")
print(f"Metastable potential/K: {100 * (W + excitation) / K_eV:.2f} percent")
print("every check passed")
```

Output:

```
Main level: all-electron CCSD(T), uncontracted 12s6p3d basis
Total energy at charge 0: -24.64132 hartree
Total energy at charge 1: -24.34007 hartree
Total energy at charge 2: -23.41674 hartree
Total energy at charge 3: -22.02367 hartree
Ionization energy I1: 8.20 eV
Ionization energy I2: 25.13 eV
Ionization energy I3: 37.91 eV
Sum W = I1 + I2 + I3: 71.23 eV
Wrong estimate 3 I1: 24.59 eV
Fourth ionization energy: 259.2 eV
Hartree-Fock value of W: 69.30 eV
PBE0 value of W on Hartree-Fock densities: 71.39 eV
Largest CCSD(T) minus full-CI error in an I, 6-311G: 0.0051 eV
One-electron basis error: 0.000475 hartree
MP2 change of W, 12s6p3d to 14s8p4d1f: 0.099 eV
Scalar relativistic shift of W: 0.0144 eV
Nuclear-motion scale for W: 0.0036 eV
Kinetic energy K: 30.0 keV
Accelerating voltage for charge 3: 10.0 kV
Kinetic energy from integrated motion: 30.00000 keV
Ion mass used: 11 u
Ion speed: 725.5 km/s
Ratio W/K: 0.237 percent
Ratio K/W: 421
Kinetic energy for 30 kV instead: 90 keV
W/K for 30 kV instead: 0.079 percent
Rough electron binding energy in the solid: 5.0 eV
Release with electrons from the solid: 56.2 eV
Image-energy distance: 1.0 nm
Image energy gain, ideal metal: 3.24 eV
Metastable triplet excitation (12s6p basis): 198.4 eV
Potential energy of metastable ion: 269.6 eV
Metastable potential/K: 0.90 percent
every check passed
```
